**Tunnelling through a barrier in bilayer graphene at normal incidence**

The program tests the closed formula for the transmission $T$ of a square barrier of height $V_0$ and width $D$ in AB bilayer graphene, for an electron of energy $E$ with $0<V_0-E<\gamma_1$, where $\gamma_1$ is the dimer coupling. It solves the full four-component scattering problem numerically and asserts agreement with the formula for five sets of parameters. It also asserts perfect monolayer transmission, the low-energy limit, the p-n-p mirror image, an unchanged decay constant for smooth edges, and, for a wide barrier, the fourth-power law at small angles. A sum over lattice neighbours confirms the continuum Hamiltonian and shows that the protecting swap symmetry holds along the zigzag direction. With only the in-plane and dimer hoppings, and for $E=20$ meV, $V_0=60$ meV and $D=20$ nm, the output gives $T=2.3\times10^{-3}$ for the bilayer and 1 for the monolayer. Averaged over incidence angles, the values are 0.22 and 0.57. An interlayer bias of 10 meV in this barrier, or trigonal warping along armchair, removes the exponential decay at large widths.

## Numerical verification

```python
"""
Result under test: at normal incidence a square barrier in AB bilayer graphene has
    T = 1 / (1 + (zeta/eta + eta/zeta)^2 sinh^2(kappa D) / 4),
    kappa = sqrt(u (g1 - u)) / hv,  u = V0 - E,  0 < u < g1,
    zeta = sqrt(E / (g1 + E)),  eta = sqrt(u / (g1 - u)),
while a monolayer barrier has T = 1.
E: energy, V0: barrier height, D: width, g1: dimer coupling, hv: hbar times velocity.
Energies are in eV and lengths in nm. Site order: A1, B1, A2, B2.
The numerical side solves the full matrix scattering problem for any ky and V(x).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.special import expit

# Rough typical hoppings and lattice constant of bilayer graphene
g0, g1, g3, g4, lattice = 3.1, 0.4, 0.3, 0.12, 0.246
hv = np.sqrt(3) / 2 * lattice * g0
E, V0, D = 0.020, 0.060, 20.0


def monolayer(kx, ky, pot, bias):
    return np.array([[pot + bias / 2, hv * (kx - 1j * ky)],
                     [hv * (kx + 1j * ky), pot - bias / 2]])


def bilayer_model(hop3, hop4, angle):
    """Continuum bilayer; angle is that of the x axis from the zigzag direction."""
    h3, h4 = (np.sqrt(3) / 2 * lattice * g for g in (hop3, hop4))

    def hamiltonian(kx, ky, pot, bias):
        p = (kx + 1j * ky) * np.exp(1j * angle)
        c = np.conj(p)
        h = np.array([[bias / 2, hv * c, -h4 * c, h3 * p],
                      [hv * p, bias / 2, g1, -h4 * c],
                      [-h4 * p, g1, -bias / 2, hv * c],
                      [h3 * c, -h4 * p, hv * p, -bias / 2]])
        return h + pot * np.eye(4)
    return hamiltonian


bilayer = bilayer_model(0.0, 0.0, 0.0)
zigzag = bilayer_model(g3, g4, 0.0)
armchair = bilayer_model(g3, g4, np.pi / 2)


def velocity_matrix(ham):
    return ham(1.0, 0.0, 0.0, 0.0) - ham(0.0, 0.0, 0.0, 0.0)


def generator(ham, energy, ky, pot, bias):
    """Matrix M in psi' = i M psi, from H psi = energy psi."""
    h = ham(0.0, ky, pot, bias)
    return np.linalg.solve(velocity_matrix(ham), energy * np.eye(len(h)) - h)


def find_modes(ham, energy, ky, pot, bias=0.0):
    k, vec = np.linalg.eig(generator(ham, energy, ky, pot, bias))
    flux = np.real(np.sum(vec.conj() * (velocity_matrix(ham) @ vec), axis=0))
    is_open = np.abs(k.imag) < 1e-9
    rightward = np.where(is_open, flux > 0, k.imag > 0)
    return k, vec, flux, is_open, rightward


def transmission(ham, energy, ky, slices):
    """Solve for the wave function at all slice edges together (stable)."""
    k, vec, flux, is_open, right = find_modes(ham, energy, ky, 0.0)
    n, count = len(k), len(slices)
    half = n // 2
    assert right.sum() == half
    incoming = np.flatnonzero(is_open & right)
    assert len(incoming) == 1
    incoming = incoming[0]
    size = n * (count + 2)
    mat = np.zeros((size, size), complex)
    rhs = np.zeros(size, complex)
    one = np.eye(n)
    mat[:n, :n] = one
    mat[:n, size - n:size - half] = -vec[:, ~right]
    rhs[:n] = vec[:, incoming]
    for j, (length, pot, bias) in enumerate(slices):
        rows = slice(n * (j + 1), n * (j + 2))
        mat[rows, n * j:n * (j + 1)] = -expm(
            1j * length * generator(ham, energy, ky, pot, bias))
        mat[rows, n * (j + 1):n * (j + 2)] = one
    mat[size - n:, n * count:n * (count + 1)] = one
    mat[size - n:, size - half:] = -vec[:, right]
    sol = np.linalg.solve(mat, rhs)
    back, forth = sol[size - n:size - half], sol[size - half:]
    t = np.sum((np.abs(forth)**2 * flux[right])[is_open[right]]) / flux[incoming]
    r = -np.sum((np.abs(back)**2 * flux[~right])[is_open[~right]]) / flux[incoming]
    assert abs(t + r - 1) < 1e-7, "current must be conserved"
    return t


def square(width, height, bias=0.0):
    n = int(np.ceil(width / 5.0))
    return [(width / n, height, bias)] * n


def smooth(width, height, edge):
    reach = width / 2 + 14 * edge
    n = int(round(2 * reach / 0.5))
    step = 2 * reach / n
    x = -reach + step * (np.arange(n) + 0.5)
    pot = height * (expit((x + width / 2) / edge) - expit((x - width / 2) / edge))
    return [(step, v, 0.0) for v in pot]


def decay_constant(energy, height):
    u = height - energy
    return np.sqrt(u * (g1 - u)) / hv


def mismatch(energy, height):
    u = height - energy
    ratio = np.sqrt(energy / (g1 + energy)) / np.sqrt(u / (g1 - u))
    return (ratio + 1 / ratio)**2


def formula(energy, height, width):
    s = np.sinh(decay_constant(energy, height) * width)
    return 1 / (1 + mismatch(energy, height) * s**2 / 4)


def two_band_formula(energy, height, width):
    u = height - energy
    s = np.sinh(np.sqrt(u * g1) / hv * width)
    return 1 / (1 + (np.sqrt(u / energy) + np.sqrt(energy / u))**2 * s**2 / 4)


# Lattice sum over neighbours against the continuum Hamiltonian
bond = lattice / np.sqrt(3)
neighbours = np.array([[0, bond], [lattice / 2, -bond / 2], [-lattice / 2, -bond / 2]])
corner = np.array([4 * np.pi / (3 * lattice), 0.0])


def lattice_hamiltonian(q):
    f = np.sum(np.exp(1j * neighbours @ (corner + q)))
    upper = np.zeros((4, 4), complex)
    upper[0, 1] = upper[2, 3] = -g0 * f
    upper[0, 2] = upper[1, 3] = g4 * f
    upper[0, 3] = -g3 * np.conj(f)
    upper[1, 2] = g1
    return upper + upper.conj().T


for direction in (0.0, 0.7, 2.0):
    q = 1e-3 * np.array([np.cos(direction), np.sin(direction)])
    assert np.allclose(lattice_hamiltonian(q), zigzag(q[0], q[1], 0, 0), atol=1e-6)
swap = np.fliplr(np.eye(4))


def swap_violation(q):
    h = lattice_hamiltonian(np.array(q))
    return np.max(np.abs(h @ swap - swap @ h))


assert swap_violation([0.2, 0.0]) < 1e-12
assert swap_violation([0.0, 0.2]) > 1e-3


# Symmetry label of the right-moving open state, from numerical modes
def open_state(ham, pot):
    k, vec, flux, is_open, right = find_modes(ham, E, 0.0, pot)
    i = np.flatnonzero(is_open & right)[0]
    v = vec[:, i]
    label = np.real(v.conj() @ v[::-1]) / np.real(v.conj() @ v)
    return k[i].real, label


k_out, parity_out = open_state(bilayer, 0.0)
k_in, parity_in = open_state(bilayer, V0)
mono_out, mono_in = open_state(monolayer, 0.0), open_state(monolayer, V0)
assert abs(parity_out + 1) < 1e-9 and abs(parity_in - 1) < 1e-9
assert abs(mono_out[1] - 1) < 1e-9 and abs(mono_in[1] - 1) < 1e-9
assert k_in < 0 < k_out

# Closed formula against full scattering solution
for energy, height, width in ((E, V0, D), (0.02, 0.06, 50), (0.05, 0.30, 12),
                              (0.10, 0.45, 15), (0.01, 0.03, 7)):
    numeric = transmission(bilayer, energy, 0.0, square(width, height))
    assert abs(numeric / formula(energy, height, width) - 1) < 1e-6
kappa = decay_constant(E, V0)
prefactor = 16 / mismatch(E, V0)
widths = (10.0, 20.0, 30.0, 40.0)
T_bi = [transmission(bilayer, E, 0.0, square(w, V0)) for w in widths]
T_mono = [transmission(monolayer, E, 0.0, square(w, V0)) for w in widths]
assert np.allclose(T_mono, 1.0, atol=1e-9)
assert abs(T_bi[3] / (prefactor * np.exp(-2 * kappa * widths[3])) - 1) < 1e-4

# Low-energy limit and the p-n-p mirror image
low = transmission(bilayer, E / 100, 0.0, square(10 * D, V0 / 100))
assert abs(low / two_band_formula(E / 100, V0 / 100, 10 * D) - 1) < 0.01
T_pnp = transmission(bilayer, -E, 0.0, square(D, -V0))
assert abs(T_pnp / formula(E, V0, D) - 1) < 1e-6

# Smooth edges: same decay constant, and still no monolayer reflection
edge = 2.0
T_smooth = transmission(bilayer, E, 0.0, smooth(D, V0, edge))
s30, s40 = (transmission(bilayer, E, 0.0, smooth(w, V0, edge)) for w in (30.0, 40.0))
kappa_smooth = np.log(s30 / s40) / 20.0
assert abs(kappa_smooth / kappa - 1) < 0.01
T_mono_smooth = transmission(monolayer, E, 0.0, smooth(D, V0, edge))
assert abs(T_mono_smooth - 1) < 1e-9

# A barrier higher than E + g1 opens a second band of the same parity
high = E + g1 + 0.1
T_high = max(transmission(bilayer, E, 0.0, square(w, high))
             for w in np.arange(90.0, 100.0, 0.1))
assert T_high > 0.9


# Oblique incidence
def at_angle(degrees, width):
    return transmission(bilayer, E, k_out * np.sin(np.radians(degrees)),
                        square(width, V0))


angle_ratio = at_angle(0.5, 100.0) / at_angle(0.25, 100.0)
assert abs(angle_ratio - 16) < 0.5


def angular_average(ham, k, nodes):
    x, w = np.polynomial.legendre.leggauss(nodes)
    return sum(wi / 2 * transmission(ham, E, k * (xi + 1) / 2, square(D, V0))
               for xi, wi in zip(x, w))


mean_bi = angular_average(bilayer, k_out, 160)
mean_mono = angular_average(monolayer, mono_out[0], 160)
assert abs(mean_bi - angular_average(bilayer, k_out, 80)) < 0.01
assert abs(mean_mono - angular_average(monolayer, mono_out[0], 80)) < 0.01

# Broken swap symmetry: interlayer bias, and trigonal warping off the zigzag axis
bias = 0.010
T_bias = transmission(bilayer, E, 0.0, square(D, V0, bias))
scan = np.arange(50.0, 71.0, 1.0)
bias_wide = max(transmission(bilayer, E, 0.0, square(w, V0, bias)) for w in scan)
assert bias_wide > 100 * formula(E, V0, 50.0)
T_zig = transmission(zigzag, E, 0.0, square(D, V0))
T_arm = transmission(armchair, E, 0.0, square(D, V0))
z40, z60 = (transmission(zigzag, E, 0.0, square(w, V0)) for w in (40.0, 60.0))
kappa_zig = np.log(z40 / z60) / 40.0
assert abs(kappa_zig / kappa - 1) < 0.1
arm_wide = max(transmission(armchair, E, 0.0, square(w, V0)) for w in scan)
assert arm_wide > 1000 * transmission(zigzag, E, 0.0, square(50.0, V0))

# Thermal average at fixed barrier height
temperature = 4.0
kT = sc.k * temperature / sc.e
x, w = np.polynomial.legendre.leggauss(80)
x, w = 12 * x, 12 * w
T_thermal = np.sum(w * formula(E + kT * x, V0, D) / (4 * np.cosh(x / 2)**2))

mass = g1 * sc.e / (2 * (hv * 1e-9 * sc.e / sc.hbar)**2) / sc.m_e
print(f"hoppings g0, g1, g3, g4 = {g0}, {g1}, {g3}, {g4} eV")
print(f"lattice constant = {lattice} nm")
print(f"hbar v = {hv:.4f} eV nm; v = {hv * 1e-9 * sc.e / sc.hbar:.3e} m/s")
print(f"low-energy mass = {mass:.4f} electron masses")
print(f"E = {E*1e3:.0f} meV, V0 = {V0*1e3:.0f} meV, u = {(V0-E)*1e3:.0f} meV, D = {D:.0f} nm")
print(f"bilayer k of right-mover outside = {k_out:.4f} 1/nm, swap parity {parity_out:+.3f}")
print(f"bilayer k of right-mover inside = {k_in:.4f} 1/nm, swap parity {parity_in:+.3f}")
print(f"monolayer k outside = {mono_out[0]:.4f} 1/nm, sigma_x {mono_out[1]:+.3f}")
print(f"monolayer k inside = {mono_in[0]:.4f} 1/nm, sigma_x {mono_in[1]:+.3f}")
print(f"zeta = {np.sqrt(E/(g1+E)):.4f}, eta = {np.sqrt((V0-E)/(g1-V0+E)):.4f}")
print(f"kappa = {kappa:.4f} 1/nm; kappa D = {kappa*D:.3f}")
print(f"decay length of T, 1/(2 kappa) = {1/(2*kappa):.3f} nm")
print(f"prefactor of exp(-2 kappa D) = {prefactor:.3f}")
for width, tb, tm in zip(widths, T_bi, T_mono):
    print(f"D = {width:.0f} nm: T bilayer = {tb:.3e}, T monolayer = {tm:.6f}")
print(f"closed formula, D = {D:.0f} nm: T = {formula(E, V0, D):.3e}")
print(f"two-band formula, D = {D:.0f} nm: T = {two_band_formula(E, V0, D):.3e}")
print(f"p-n-p mirror image, D = {D:.0f} nm: T = {T_pnp:.3e}")
print(f"smooth edges, logistic length {edge:.0f} nm: T bilayer = {T_smooth:.3e}")
print(f"smooth edges: fitted kappa = {kappa_smooth:.4f} 1/nm")
print(f"smooth edges: T monolayer = {T_mono_smooth:.6f}")
print(f"high barrier V0 = {high*1e3:.0f} meV: largest T for D = 90-100 nm = {T_high:.3f}")
for degrees in (1.0, 5.0, 10.0, 20.0):
    print(f"incidence {degrees:.0f} deg, D = {D:.0f} nm: T bilayer = {at_angle(degrees, D):.3e}")
print(f"T(0.5 deg)/T(0.25 deg) at D = 100 nm = {angle_ratio:.3f}")
print(f"flux-weighted angular average of T: bilayer {mean_bi:.2f}, monolayer {mean_mono:.2f}")
print(f"interlayer bias {bias*1e3:.0f} meV in barrier, D = {D:.0f} nm: T = {T_bias:.3e}")
print(f"same bias: largest sampled T for D = 50-70 nm = {bias_wide:.2e}")
print(f"closed formula without bias, D = 50 nm: T = {formula(E, V0, 50.0):.2e}")
print(f"with g3 and g4, zigzag, D = {D:.0f} nm: T = {T_zig:.3e}")
print(f"with g3 and g4, zigzag: fitted kappa = {kappa_zig:.4f} 1/nm")
print(f"with g3 and g4, armchair, D = {D:.0f} nm: T = {T_arm:.3e}")
print(f"with g3 and g4, armchair: largest sampled T for D = 50-70 nm = {arm_wide:.2e}")
print(f"kT at {temperature:.0f} K = {kT*1e3:.3f} meV; thermal average T = {T_thermal:.3e}")
print(f"kT at 300 K = {sc.k*300/sc.e*1e3:.1f} meV")
print("done: every assertion held")
```

Running it gives:

```
hoppings g0, g1, g3, g4 = 3.1, 0.4, 0.3, 0.12 eV
lattice constant = 0.246 nm
hbar v = 0.6604 eV nm; v = 1.003e+06 m/s
low-energy mass = 0.0349 electron masses
E = 20 meV, V0 = 60 meV, u = 40 meV, D = 20 nm
bilayer k of right-mover outside = 0.1388 1/nm, swap parity -1.000
bilayer k of right-mover inside = -0.2009 1/nm, swap parity +1.000
monolayer k outside = 0.0303 1/nm, sigma_x +1.000
monolayer k inside = -0.0606 1/nm, sigma_x +1.000
zeta = 0.2182, eta = 0.3333
kappa = 0.1817 1/nm; kappa D = 3.634
decay length of T, 1/(2 kappa) = 2.752 nm
prefactor of exp(-2 kappa D) = 3.360
D = 10 nm: T bilayer = 8.561e-02, T monolayer = 1.000000
D = 20 nm: T bilayer = 2.341e-03, T monolayer = 1.000000
D = 30 nm: T bilayer = 6.190e-05, T monolayer = 1.000000
D = 40 nm: T bilayer = 1.635e-06, T monolayer = 1.000000
closed formula, D = 20 nm: T = 2.341e-03
two-band formula, D = 20 nm: T = 1.673e-03
p-n-p mirror image, D = 20 nm: T = 2.341e-03
smooth edges, logistic length 2 nm: T bilayer = 2.123e-03
smooth edges: fitted kappa = 0.1817 1/nm
smooth edges: T monolayer = 1.000000
high barrier V0 = 520 meV: largest T for D = 90-100 nm = 1.000
incidence 1 deg, D = 20 nm: T bilayer = 2.229e-03
incidence 5 deg, D = 20 nm: T bilayer = 3.665e-04
incidence 10 deg, D = 20 nm: T bilayer = 4.467e-03
incidence 20 deg, D = 20 nm: T bilayer = 1.330e-01
T(0.5 deg)/T(0.25 deg) at D = 100 nm = 15.908
flux-weighted angular average of T: bilayer 0.22, monolayer 0.57
interlayer bias 10 meV in barrier, D = 20 nm: T = 4.221e-03
same bias: largest sampled T for D = 50-70 nm = 1.72e-02
closed formula without bias, D = 50 nm: T = 4.32e-08
with g3 and g4, zigzag, D = 20 nm: T = 3.369e-03
with g3 and g4, zigzag: fitted kappa = 0.1732 1/nm
with g3 and g4, armchair, D = 20 nm: T = 1.918e-02
with g3 and g4, armchair: largest sampled T for D = 50-70 nm = 5.20e-01
kT at 4 K = 0.345 meV; thermal average T = 2.346e-03
kT at 300 K = 25.9 meV
done: every assertion held
```
